# Why negative capacitance leaves deep subthreshold swing thermionic in ideal monolayers: a numerical check

```python
"""
Result under test: a uniform (single-domain) negative-capacitance gate on a
trap-free monolayer without parasitic capacitance has the low-drain swing
    S/S0 = nu*[1/(1-exp(-nu)) - ell + 3*kappa*nu^2] >= 1 - (ell - 1/2)*nu,
so S tends to the thermionic value S0 = (kT/e) ln 10 as the channel empties.
nu    : electron density n divided by N_T = g m kT/(2 pi hbar^2)
ell   : C_Q*(|a| t - 1/C_ox), with C_Q = e^2 g m/(2 pi hbar^2)
kappa : t b (e N_T)^3/(kT/e)
a, b  : ferroelectric field E = a Q + b Q^3 (a < 0 < b), thickness t
psi   : channel potential, zero when the band edge meets the Fermi level
SI units inside; conversions only in the printed lines.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

e, hbar, eps0 = const.e, const.hbar, const.epsilon_0
temperature = 300.0
kT = const.k * temperature
VT = kT / e
mass_ratio, degeneracy = 0.5, 4
mass = mass_ratio * const.m_e
oxide_nm, oxide_eps = 3.0, 15.0
C_ox = eps0 * oxide_eps / (oxide_nm * 1e-9)
P0, E_c = 0.15, 1e8                       # C/m^2, V/m
a_abs = 3 * np.sqrt(3) * E_c / (2 * P0)
b_fe = a_abs / P0**2
t_fe = 14.5e-9
N_T = degeneracy * mass * kT / (2 * np.pi * hbar**2)
C_Q = e**2 * N_T / kT
S0 = VT * np.log(10) * 1e3                # mV per decade

# ---- device computed from its definition -------------------------------
nodes, weights = np.polynomial.legendre.leggauss(120)
k_max = np.sqrt(2 * mass * 50 * kT) / hbar
k_grid = 0.5 * k_max * (nodes + 1)
k_weight = 0.5 * k_max * weights * degeneracy * k_grid / (2 * np.pi)
k_energy = (hbar * k_grid)**2 / (2 * mass * kT)


def density(psi):
    """Electron density by summing Fermi occupations over wavevectors."""
    eta = np.asarray(psi)[..., None] / VT
    return expit(eta - k_energy) @ k_weight


def gate_voltage(psi, t, b=b_fe, fringe=0.0, trap_cap=0.0):
    """Gauss's law through the stack, with optional added capacitances."""
    charge = e * density(psi) + trap_cap * psi
    v_internal = psi + charge / C_ox
    displacement = charge + fringe * v_internal
    return v_internal + t * (-a_abs * displacement + b * displacement**3)


def swing_numeric(psi, t, **options):
    h = 1e-3 * VT
    dv = gate_voltage(psi + h, t, **options) - gate_voltage(psi - h, t, **options)
    return dv / np.log(density(psi + h) / density(psi - h)) / VT


# ---- derived formulas ---------------------------------------------------
def ell(t):
    return C_Q * (a_abs * t - 1 / C_ox)


def kappa(t, b=b_fe):
    return t * b * (e * N_T)**3 / VT


def swing_formula(nu, t, b=b_fe):
    return nu * (-1 / np.expm1(-nu) - ell(t) + 3 * kappa(t, b) * nu**2)


def psi_at(n):
    return VT * np.log(np.expm1(n / N_T))


# Landau coefficients reproduce the chosen coercive field
P_scan = np.linspace(0, P0, 20001)
assert abs(np.max(a_abs * P_scan - b_fe * P_scan**3) / E_c - 1) < 1e-6

# channel charge and quantum capacitance
for psi in (-0.4, -0.1, 0.0, 0.1):
    n_closed = N_T * np.log1p(np.exp(psi / VT))
    assert abs(density(psi) / n_closed - 1) < 1e-10
    h = 1e-3 * VT
    cq = e * (density(psi + h) - density(psi - h)) / (2 * h)
    assert abs(cq / (-C_Q * np.expm1(-n_closed / N_T)) - 1) < 1e-5

# the small departure from the thermionic swing, not only the swing itself
for n_cm in (1e8, 1e9, 1e10, 1e11, 1e12, 5e12, 1e13):
    n = n_cm * 1e4
    departure = swing_numeric(psi_at(n), t_fe) - 1
    expected = swing_formula(n / N_T, t_fe) - 1
    assert abs(departure - expected) < 1e-4 * abs(expected) + 1e-8

# lower bound, for thin, matched, hysteretic and linear films
psi_scan = np.linspace(-0.40, 0.12, 400)
nu_scan = density(psi_scan) / N_T
for t in np.array([5, 13, 14, 14.5, 16, 30, 60]) * 1e-9:
    for b in (0.0, b_fe):
        bound = 1 - (ell(t) - 0.5) * nu_scan
        measured = swing_numeric(psi_scan, t, b=b)
        assert np.all(measured >= bound - 1e-6 * (1 + abs(bound)))

# characteristic thicknesses
t_match = 1 / (C_ox * a_abs)
t_half = (1 / C_ox + 0.5 / C_Q) / a_abs
t_linear = (1 / C_ox + 1 / C_Q) / a_abs
psi_12 = psi_at(1e16)
assert swing_numeric(psi_12, t_match) > 1.01
for n_cm in (1e10, 1e12, 1e13):
    nu = n_cm * 1e4 / N_T
    value = swing_numeric(psi_at(n_cm * 1e4), t_linear, b=0.0)
    assert abs(value - nu / np.expm1(nu)) < 1e-6


# largest hysteresis-free thickness: formula against the computed curve
def formula_margin(t):
    best = minimize_scalar(
        lambda nu: -1 / np.expm1(-nu) + 3 * kappa(t) * nu**2,
        bounds=(1e-3, 6), method="bounded", options={"xatol": 1e-9})
    return best.fun - ell(t)


psi_fine = np.linspace(-0.25, 0.15, 4001)


def curve_margin(t, fringe=0.0):
    v = gate_voltage(psi_fine, t, fringe=fringe)
    return np.min(np.diff(v) / np.diff(psi_fine))


t_limit = brentq(formula_margin, 10e-9, 20e-9, xtol=1e-15)
t_limit_curve = brentq(curve_margin, 10e-9, 20e-9, xtol=1e-15)
assert abs(t_limit - t_limit_curve) < 5e-12
assert t_half < t_fe < t_limit

# a thick film snaps at finite charge
t_thick = 30e-9
nu_snap = brentq(lambda nu: swing_formula(nu, t_thick) / nu, 1e-5, 0.5)
psi_long = np.linspace(-0.35, 0.10, 20001)
turn = np.argmax(np.diff(gate_voltage(psi_long, t_thick)) < 0)
assert abs(density(psi_long[turn]) / N_T / nu_snap - 1) < 3e-3
swing_thick = swing_numeric(psi_at(1e12), t_thick)

# saturated drain: integrate the channel, compare with the charge average
x_d, w_d = np.polynomial.legendre.leggauss(60)
V_D = 0.6


def local_density(v):
    psi = brentq(lambda p: gate_voltage(p, t_fe) - v, -1.2, 0.15, xtol=1e-15)
    return density(psi)


def saturated_current(v):
    points = 0.5 * V_D * (x_d + 1)
    return 0.5 * V_D * sum(w * local_density(v - p) for w, p in zip(w_d, points))


v_12 = float(gate_voltage(psi_12, t_fe))
h = 1e-3 * VT
slope = np.log(saturated_current(v_12 + h) / saturated_current(v_12 - h)) / (2 * h)
swing_sat = 1 / (slope * VT)
nu_12 = 1e16 / N_T
average = quad(lambda nu: swing_formula(nu, t_fe), 1e-12, nu_12)[0] / nu_12
assert abs(swing_sat - average) < 2e-5

# capacitances that supply charge without carriers do give a deep gain
fringe = 0.2e-2                            # F/m^2
t_fringe = brentq(lambda t: curve_margin(t, fringe), 10e-9, 20e-9, xtol=1e-15)
psi_8 = psi_at(1e12)
swing_fringe = swing_numeric(psi_8, t_fringe, fringe=fringe)
# tolerance: cubic ferroelectric term and the residual channel charge
assert abs(swing_fringe - (1 - fringe * a_abs * t_fringe)) < 1e-4
trap_density = 1e16                        # per eV per m^2
trap_cap = e * trap_density
swing_trap = swing_numeric(psi_8, t_fe, trap_cap=trap_cap)
assert abs(swing_trap - (1 - trap_cap * (a_abs * t_fe - 1 / C_ox))) < 1e-4

# domain splitting: depolarization factor of a sinusoidal polarization that is
# uniform through the thickness, with |a| taken as the slope against polarization;
# a film that resists these ripples can still split in other patterns
for K in (0.5, 2.0, 5.0):
    cosine = quad(lambda q: 1 / (q * q + K * K), 0, np.inf,
                  weight="cos", wvar=1.0)[0]
    factor = (2 / np.pi) * (np.pi / (2 * K) - cosine)
    assert abs(factor - (1 - np.exp(-K)) / K) < 1e-6
background_eps = 10.0
double_t = 2 * t_fe                        # film plus its image in the gate


def needed_stiffness(K):
    depolarization = (1 - np.exp(-K)) / (K * eps0 * background_eps)
    return (a_abs - depolarization) * (double_t / K)**2


domain = minimize_scalar(lambda K: -needed_stiffness(K), bounds=(1, 60),
                         method="bounded")

# ---- worked example -----------------------------------------------------
one_percent = brentq(lambda p: swing_numeric(p, t_fe) - 0.99,
                     psi_at(1e13), psi_12)
steepest = minimize_scalar(lambda p: swing_numeric(p, t_fe),
                           bounds=(-0.15, 0.05), method="bounded")
n_off, n_on = 1e11, 1e17


def span(t):
    return float(gate_voltage(psi_at(n_on), t) - gate_voltage(psi_at(n_off), t))


decades = np.log10(n_on / n_off)
length = 100e-9
barrier = -psi_at(n_off)
tunnel_log = -2 * length * np.sqrt(2 * mass * e * barrier) / hbar / np.log(10)
mobility, small_drain = 50e-4, 0.01
net_elastance = a_abs * t_fe - 1 / C_ox

print(f"temperature {temperature:.0f} K, kT/e {VT*1e3:.3f} mV")
print(f"mass {mass_ratio} m_e, degeneracy {degeneracy}")
print(f"thermionic swing S0 {S0:.3f} mV/decade")
print(f"N_T {N_T*1e-4:.4e} cm^-2")
print(f"C_Q {C_Q*100:.2f} uF/cm2")
print(f"oxide {oxide_nm} nm, permittivity {oxide_eps}, C_ox {C_ox*100:.3f} uF/cm2")
print(f"P0 {P0*100:.1f} uC/cm2, coercive field {E_c*1e-8:.2f} MV/cm")
print(f"|a| {a_abs:.4e} m/F, b {b_fe:.4e} m^5/(F C^2)")
print(f"film {t_fe*1e9:.2f} nm, |C_FE| at Q=0 {100/(a_abs*t_fe):.3f} uF/cm2")
print(f"ell {ell(t_fe):.4f}, kappa {kappa(t_fe):.4f}")
print("density cm^-2 | |a|tQ mV | swing mV/decade | 1-S/S0")
for n_cm in (1e7, 1e8, 1e9, 1e10, 1e11, 1e12, 5e12, 1e13):
    n = n_cm * 1e4
    ratio = swing_formula(n / N_T, t_fe)
    print(f"{n_cm:.0e} | {a_abs*t_fe*e*n*1e3:.3e} | {ratio*S0:.4f} | {1-ratio:.3e}")
print(f"swing 1% below S0 at n {density(one_percent)*1e-4:.3e} cm^-2")
print(f"minimum swing {steepest.fun*S0:.2f} mV/decade")
print(f"  at n {density(steepest.x)*1e-4:.3e} cm^-2")
print(f"gate span, n {n_off*1e-4:.0e} to {n_on*1e-4:.0e} cm^-2:")
print(f"  with film {span(t_fe)*1e3:.1f} mV, mean {span(t_fe)*1e3/decades:.2f} mV/decade")
print(f"  oxide only {span(0.0)*1e3:.1f} mV")
print(f"  thermionic S0 x decades {S0*decades:.1f} mV")
print(f"thickness cancelling the oxide (ell=0) {t_match*1e9:.3f} nm")
print(f"thickness at ell=1/2 {t_half*1e9:.3f} nm")
print(f"linear-film hysteresis limit (ell=1) {t_linear*1e9:.3f} nm")
print(f"full hysteresis limit {t_limit*1e9:.3f} nm, ell {ell(t_limit):.3f}")
print(f"thick film {t_thick*1e9:.0f} nm: ell {ell(t_thick):.2f}")
print(f"  snaps at n {nu_snap*N_T*1e-4:.3e} cm^-2")
print(f"  swing at 1e8 cm^-2 {swing_thick*S0:.4f} mV/decade")
print(f"saturated drain, swing at 1e12 cm^-2 {swing_sat*S0:.3f} mV/decade")
print(f"fringe {fringe*100:.2f} uF/cm2: hysteresis limit {t_fringe*1e9:.3f} nm")
print(f"  swing there at 1e8 cm^-2 {swing_fringe*S0:.3f} mV/decade")
print(f"traps {trap_density*1e-4:.0e} /(eV cm2): swing at 1e8 {swing_trap*S0:.3f} mV/decade")
print(f"oxide field at 1e13 cm^-2 {e*n_on/(eps0*oxide_eps)*1e-8:.3f} MV/cm")
fe_field = a_abs * e * n_on - b_fe * (e * n_on)**3
print(f"ferroelectric field magnitude there {fe_field*1e-8:.3f} MV/cm")
print(f"channel {length*1e9:.0f} nm, barrier at 1e7 cm^-2 {barrier:.3f} eV")
print(f"  log10 tunnelling {tunnel_log:.1f}, log10 thermal {-barrier/VT/np.log(10):.2f}")
print(f"mean electrons in 100 nm square at 1e8 cm^-2 {1e12*length**2:.3f}")
print(f"  potential step per electron {e*net_elastance/length**2*1e3:.4f} mV")
print(f"mobility {mobility*1e4:.0f} cm2/Vs, drain {small_drain*1e3:.0f} mV:")
for n in (1e12, n_on):
    current = e * n * mobility * small_drain / length
    print(f"  current at {n*1e-4:.0e} cm^-2 {current:.3e} uA/um")
print(f"S0 at 358 K {const.k*358/e*np.log(10)*1e3:.2f} mV/decade")
print(f"background permittivity for domain estimate {background_eps:.0f}")
print(f"stiffness needed against thickness-uniform ripples only {-domain.fun:.3e} m^3/F")
print(f"  most unstable period there {2*np.pi*double_t/domain.x*1e9:.1f} nm")
print("checks complete")
```

Printed output:

```
temperature 300 K, kT/e 25.852 mV
mass 0.5 m_e, degeneracy 4
thermionic swing S0 59.526 mV/decade
N_T 1.0799e+13 cm^-2
C_Q 66.93 uF/cm2
oxide 3.0 nm, permittivity 15.0, C_ox 4.427 uF/cm2
P0 15.0 uC/cm2, coercive field 1.00 MV/cm
|a| 1.7321e+09 m/F, b 7.6980e+10 m^5/(F C^2)
film 14.50 nm, |C_FE| at Q=0 3.982 uF/cm2
ell 1.6910, kappa 0.2236
density cm^-2 | |a|tQ mV | swing mV/decade | 1-S/S0
1e+07 | 4.024e-04 | 59.5264 | 1.103e-06
1e+08 | 4.024e-03 | 59.5258 | 1.103e-05
1e+09 | 4.024e-02 | 59.5199 | 1.103e-04
1e+10 | 4.024e-01 | 59.4608 | 1.103e-03
1e+11 | 4.024e+00 | 58.8704 | 1.102e-02
1e+12 | 4.024e+01 | 53.0359 | 1.090e-01
5e+12 | 2.012e+02 | 31.7260 | 4.670e-01
1e+13 | 4.024e+02 | 29.7839 | 4.997e-01
swing 1% below S0 at n 9.073e+10 cm^-2
minimum swing 25.93 mV/decade
  at n 7.879e+12 cm^-2
gate span, n 1e+07 to 1e+13 cm^-2:
  with film 334.2 mV, mean 55.69 mV/decade
  oxide only 731.9 mV
  thermionic S0 x decades 357.2 mV
thickness cancelling the oxide (ell=0) 13.041 nm
thickness at ell=1/2 13.473 nm
linear-film hysteresis limit (ell=1) 13.904 nm
full hysteresis limit 14.978 nm, ell 2.245
thick film 30 nm: ell 19.66
  snaps at n 5.639e+11 cm^-2
  swing at 1e8 cm^-2 59.5159 mV/decade
saturated drain, swing at 1e12 cm^-2 56.266 mV/decade
fringe 0.20 uF/cm2: hysteresis limit 14.301 nm
  swing there at 1e8 cm^-2 56.577 mV/decade
traps 1e+12 /(eV cm2): swing at 1e8 59.285 mV/decade
oxide field at 1e13 cm^-2 1.206 MV/cm
ferroelectric field magnitude there 0.274 MV/cm
channel 100 nm, barrier at 1e7 cm^-2 0.359 eV
  log10 tunnelling -188.6, log10 thermal -6.03
mean electrons in 100 nm square at 1e8 cm^-2 0.010
  potential step per electron 0.0405 mV
mobility 50 cm2/Vs, drain 10 mV:
  current at 1e+08 cm^-2 8.011e-05 uA/um
  current at 1e+13 cm^-2 8.011e+00 uA/um
S0 at 358 K 71.03 mV/decade
background permittivity for domain estimate 10
stiffness needed against thickness-uniform ripples only 5.076e-09 m^3/F
  most unstable period there 18.6 nm
checks complete
```
